Spin-statistical limits of fluorescence with triplet fusion

STATEMENT

An organic emitter is excited by electrons and holes with uncorrelated, unpolarised spins. Let η be the number of emissive singlet excitons formed per recombining charge pair, including those formed later by fusion of triplet excitons. Let f be the number of singlets obtained per triplet supplied. Under premises 1 to 6 below,

η = 1/4 + (3/4) f,  f = 1/(2 + 3r),

where r = p_T/p_S. Here p_S and p_T are the probabilities that an encounter pair of two triplets with total spin 0 or 1, respectively, reacts before it separates. Three cases follow.

(a) No fusion: f = 0 and η = 1/4, or 25 percent.
(b) Singlet and triplet channels open with equal probability, r = 1: f = 1/5 and η = 2/5, or 40 percent.
(c) Triplet channel closed, r = 0: f = 1/2 and η = 5/8, or 62.5 percent.

Case (c) applies to rubrene modelled with 2E(T₁) below E(T₂), provided that 2E(T₁) is at least E(S₁).

CONVENTIONS AND PREMISES

S₀ is the ground state of a molecule, S₁ its lowest excited singlet, and T₁ and T₂ its two lowest triplets. E denotes the energy of a state above S₀. Spin operators are in units of ħ. I is the unit matrix and tr the trace.

1. The unpaired electron of the negative molecular ion and that of the positive ion have independent, unpolarised spins.

2. Each charge pair forms one exciton, which keeps the total spin of the pair. Singlet and triplet excitons do not interconvert within a molecule.

3. Two triplets that meet have independent, unpolarised spins. Total spin is conserved during the encounter. If the pair separates, spin relaxation restores independence before the next encounter.

4. A reactive encounter has one of two outcomes:
singlet channel, total spin 0: T₁ + T₁ → S₁ + S₀;
triplet channel, total spin 1: T₁ + T₁ → T₂ + S₀, followed by T₂ → T₁.
Pairs with total spin 2 separate into two triplets again.

5. A channel is closed if the electronic energy of its products exceeds 2E(T₁). The singlet channel is open, so p_S > 0.

6. Triplets disappear through these two channels alone, except for a possible last unpaired one. Each S₁ exciton emits one photon.

With premise 6, η is also the number of photons generated inside the layer per charge pair. If some singlets decay without light, the photon number is smaller, so η is an upper limit for it.

PROOF

Step 1. The singlet fraction at recombination

An unpolarised spin 1/2 has the density matrix I/2. Two independent ones have the product

ρ = (I/2) ⊗ (I/2) = I/4,

with I on the right acting on four states. Let x = s₁·s₂ for the two electron spins. From (s₁ + s₂)² = s₁² + s₂² + 2x and s₁² = s₂² = 3/4,

x = [S(S + 1) − 3/2]/2.

Thus x = −3/4 for total spin S = 0, and x = 1/4 for S = 1. The operator 1/4 − x equals 1 on the singlet and 0 on the triplet, so it is the singlet projector. Each component of a single spin has zero trace, hence tr x = 0 and

tr(1/4 − x) = 4 · (1/4) = 1.

The singlet probability is tr[ρ(1/4 − x)] = 1/4. The triplet probability is the remainder, 3/4. By premise 2 these are also the fractions of singlet and triplet excitons.

Step 2. The spin of a pair of triplets

An unpolarised triplet has the density matrix I/3 on its three sublevels. Two independent triplets have I/9 on nine product states. Let X = S₁·S₂ now denote the scalar product of two spin-1 operators. Since S₁² = S₂² = 2,

X = [S(S + 1) − 4]/2,

which gives X = −2, −1 and 1 for S = 0, 1 and 2. The projectors on the three total spins are therefore

P₀ = (X² − 1)/3,
P₁ = (2 − X − X²)/2,
P₂ = (X² + 3X + 2)/6.

Inserting the three values of X shows that each expression is 1 for its own spin and 0 for the other two.

For the traces, tr X = 0 because each spin component is traceless. For one spin 1, tr(S_k S_l) = 2 if k = l and 0 otherwise, where k and l label x, y and z. Hence

tr X² = Σ_k Σ_l [tr(S_k S_l)]² = 3 · 2² = 12.

With tr I = 9,

tr P₀ = (12 − 9)/3 = 1,
tr P₁ = (18 − 12)/2 = 3,
tr P₂ = (12 + 18)/6 = 5.

An encounter therefore has total spin 0, 1 or 2 with probability 1/9, 3/9 or 5/9.

Step 3. The outcome of a reactive encounter

Per encounter, the singlet channel operates with probability p_S/9 and the triplet channel with probability 3p_T/9. Their sum is

p = (p_S + 3p_T)/9 > 0.

All other encounters leave the number of triplets unchanged. The probability that m successive encounters all fail to react is (1 − p)^m, which tends to 0 as m grows. Two or more triplets thus react eventually with probability 1.

Given that a reaction occurs, let a be the probability that it is the singlet channel:

a = p_S/(p_S + 3p_T) = 1/(1 + 3r).

The triplet channel has the remaining probability 1 − a. The first outcome uses two triplets and makes one singlet. The second makes no singlet and lowers the triplet number by one, because two triplets enter and one is returned.

Step 4. Counting until the triplets are used up

Let N_n be the mean number of singlets obtained from n triplets. A single triplet has no partner, so N₀ = N₁ = 0. For n ≥ 2, the first reaction gives

N_n = a(1 + N_{n−2}) + (1 − a)N_{n−1}.

The returned triplet is included here, since it remains among the n − 1 triplets that can react again.

First seek a solution proportional to n. Inserting N_n = κn gives

κ[n − a(n − 2) − (1 − a)(n − 1)] = κ(1 + a) = a,

so κ = a/(1 + a).

The homogeneous equation has solutions zⁿ with

z² − (1 − a)z − a = (z − 1)(z + a) = 0,

so z = 1 or z = −a. The general solution is

N_n = κn + A + B(−a)ⁿ.

The condition N₀ = 0 gives B = −A. The condition N₁ = 0 then gives κ + A(1 + a) = 0, hence A = −a/(1 + a)². The solution is

N_n = an/(1 + a) − a[1 − (−a)ⁿ]/(1 + a)².

Since 0 < a ≤ 1, the bracket lies between 0 and 2. Also 4a ≤ (1 + a)², because the difference of the two sides is (1 − a)². The second term therefore has magnitude at most 1/2 for every n. Division by n and the limit of large n give

f = a/(1 + a) = 1/(2 + 3r).

Step 5. Combining prompt and delayed singlets

From M charge pairs, the mean numbers of initial singlets and triplets are M/4 and 3M/4. The mean number of singlets obtained by fusion differs from (3M/4)f by at most 1/2, by the bound in step 4. Division by M removes this difference as M grows, and

η = 1/4 + (3/4)f = 1/4 + 3/[4(2 + 3r)].

For r = 1, f = 1/5 and η = 1/4 + 3/20 = 2/5. For r = 0, f = 1/2 and η = 1/4 + 3/8 = 5/8. Without fusion the second term is absent. This proves the statement. ∎

CONSEQUENCES

Continuous operation. In a steady state, triplets are supplied as fast as they are removed. A reaction removes 2a + (1 − a) = 1 + a triplets on average and makes a singlets. The ratio is again f = a/(1 + a), so the same limits hold under constant current.

Share of delayed light. The part of the emission that comes from fusion is (η − 1/4)/η. It equals 3/8 for r = 1 and 3/5 for r = 0.

Role of the quintets. Suppose that, contrary to premise 4, pairs with total spin 2 also returned one triplet, and that all nine pair states reacted with equal probability. Then a = 1/9, f = 1/10 and η = 1/4 + 3/40 = 13/40. The separation of quintet pairs into two reusable triplets accounts for the rise from 13/40 to 2/5.

Role of spin in case (c). When the triplet channel is closed, every reaction takes two triplets and gives one singlet. The value f = 1/2 then follows from this ratio, whatever the nonzero probability of reaction per encounter.

Loss of single triplets. Now relax premise 6. Let a constant fraction w of the events that change the triplet number be the decay of one triplet without light, with 0 ≤ w < 1. The remaining fraction 1 − w is divided between the two fusion channels as before. A decay changes the triplet number by −1 and makes no singlet, just as a triplet-channel reaction does. The steady-state count therefore keeps its form with

a = (1 − w)/(1 + 3r),

and

f = a/(1 + a) = (1 − w)/(2 − w + 3r).

The derivative of a/(1 + a) with respect to a is 1/(1 + a)², which is positive. Since w lowers a, it lowers f, and the values for w = 0 are upper limits at fixed r.

NUMERICAL ILLUSTRATION: A MODEL RUBRENE LAYER

Consider a light-emitting diode with a rubrene layer described by assumed energies E(T₁) = 1.15 eV, E(S₁) = 2.2 eV and E(T₂) = 2.5 eV. Premises 1 to 5 are assumed to hold. These are parameters of a model, and the results belong to that model.

Two triplets carry 2E(T₁) = 2.30 eV. This exceeds E(S₁) by 0.10 eV, so the singlet channel is open. It falls short of E(T₂) by 0.20 eV, so premise 5 closes the triplet channel. Hence r = 0.

The current density is J = 10 mA/cm², and every injected electron is taken to recombine with a hole. With q the elementary charge, the recombination rate per area is

J/q = 6.24 × 10¹⁶ cm⁻² s⁻¹.

With premise 6, f = 1/2 and η = 5/8. The layer generates

ηJ/q = 3.90 × 10¹⁶ photons cm⁻² s⁻¹.

Of these, 1.56 × 10¹⁶ cm⁻² s⁻¹ come from singlets formed at recombination and 2.34 × 10¹⁶ cm⁻² s⁻¹ from fusion. The total is 2.5 times the rate without fusion.

Next let an assumed fraction w = 0.1 of the triplet-changing events be decay of a single triplet, while each singlet still emits one photon. Then

f = (1 − w)/(2 − w) = 0.474,
η = 1/4 + (3/4)f = 0.605.

The yield falls from 62.5 to 60.5 percent. It remains above the 40 percent obtained without decay when both fusion channels are open with equal probability.